# Relaxons and odd parity in the phonon Boltzmann equation: a numerical check

```python
"""Relaxon form of the lattice thermal conductivity, tested on a model crystal.

Result under test: kappa_ij = C sum_a V_a,i V_a,j tau_a, where 1/tau_a and
theta_a are eigenvalues and eigenvectors of the symmetrised collision matrix,
V_a = sum_mu theta0_mu v_mu theta_a_mu, theta0 is the normalised energy vector,
v the group velocity and C the heat capacity per volume.  With time-reversal
symmetry only eigenvectors odd under q -> -q have V_a different from zero.

Model: zincblende lattice, one scalar displacement u per atom, bond energy
K d^2/2 + G d^3/6 with d = u_A - u_B, plus random mass disorder.
Energy delta functions are Gaussians of standard deviation sigma.
"""
import itertools
import numpy as np
from scipy import constants as sc

hbar, kB = sc.hbar, sc.k
N = 7                                  # wavevectors per reciprocal axis
lattice = 0.5e-9                       # cubic lattice constant, m
mass_A, mass_B = 40 * sc.atomic_mass, 30 * sc.atomic_mass
K, G = 20.0, 4.0e11                    # N/m, N/m^2
mass_variance = 1.0e-3                 # relative variance, both sublattices
sigma = 2.0e12                         # rad/s
T = 300.0                              # K

prim = lattice / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
cell_volume = abs(np.linalg.det(prim))
cells = np.array(list(itertools.product(range(N), repeat=3)))
nq = len(cells)
# atom A in cell R is bonded to atoms B in cells R - shift
shifts = np.vstack([np.zeros((1, 3), int), np.eye(3, dtype=int)])


def flat_index(m):
    return (np.asarray(m) % N) @ np.array([N * N, N, 1])


def gaussian(x):
    return np.exp(-0.5 * (x / sigma) ** 2) / (sigma * np.sqrt(2 * np.pi))


def modes(m):
    """Frequencies, eigenvectors, velocities at q.a_i = 2 pi m_i / N."""
    phase = np.exp(-2j * np.pi / N * (m @ shifts.T))
    coupling = -K / np.sqrt(mass_A * mass_B)
    D = np.zeros((len(m), 2, 2), complex)
    D[:, 0, 0], D[:, 1, 1] = 4 * K / mass_A, 4 * K / mass_B
    D[:, 0, 1] = coupling * phase.sum(1)
    D[:, 1, 0] = D[:, 0, 1].conj()
    w2, e = np.linalg.eigh(D)
    # the floor only acts on the uniform translation, which is removed later
    w = np.sqrt(np.maximum(w2, 1e20))
    dD = coupling * ((-1j * phase) @ (shifts @ prim))
    vel = np.real((e[:, 0, :].conj() * e[:, 1, :])[:, :, None]
                  * dD[:, None, :]) / w[:, :, None]
    return w, e, vel, phase


w, e, vel, phase = modes(cells)

# velocity against a finite difference of the frequency
m0, h = np.array([[1.0, 2.0, 3.0]]), 1e-4
slope = np.array([(modes(m0 + h * d)[0][0] - modes(m0 - h * d)[0][0]) / (2 * h)
                  for d in np.eye(3)]).T
chain = modes(m0)[2][0] @ (2 * np.pi / N * np.linalg.inv(prim))
assert np.allclose(slope, chain, rtol=1e-5, atol=1e-6 * abs(slope).max())

# linearised three-phonon rate against the nonlinear rate, energy conserved
xs = np.array([0.4, 0.9, 1.3])
nb = 1 / np.expm1(xs)
phi = np.array([0.3, -0.7, 0.5])


def net_rate(n):
    return n[0] * n[1] * (n[2] + 1) - (n[0] + 1) * (n[1] + 1) * n[2]


step = 1e-5 * nb * (nb + 1) * phi
numeric = (net_rate(nb + step) - net_rate(nb - step)) / 2e-5
linear = nb[0] * nb[1] * (nb[2] + 1) * (phi[0] + phi[1] - phi[2])
assert abs(net_rate(nb)) < 1e-12 and abs(numeric / linear - 1) < 1e-6

# three-phonon processes 1 + 2 <-> 3 with q3 = q1 + q2 modulo the lattice
X = np.sqrt(hbar / (2 * w))[:, :, None] * (
    e[:, 0, :, None] / np.sqrt(mass_A)
    - e[:, 1, :, None] * phase[:, None, :] / np.sqrt(mass_B))
X[0, 0] = 0.0                          # uniform translation does not scatter
nbar = 1 / np.expm1(hbar * w / (kB * T))
branch = np.arange(2)
vertex_sq, process_rate, index1, index2, index3 = [], [], [], [], []
shape = (nq, 2, 2, 2)
for q1 in range(nq):
    q3 = flat_index(cells[q1] + cells)
    psi = G * np.einsum('aj,qbj,qcj->qabc', X[q1], X, X[q3].conj())
    mismatch = (w[q1][None, :, None, None] + w[:, None, :, None]
                - w[q3][:, None, None, :])
    occupation = (nbar[q1][None, :, None, None] * nbar[:, None, :, None]
                  * (nbar[q3][:, None, None, :] + 1))
    vertex_sq.append(abs(psi) ** 2)
    process_rate.append((2 * np.pi / (hbar ** 2 * N ** 3) * abs(psi) ** 2
                         * occupation * gaussian(mismatch)).ravel())
    i1 = (2 * q1 + branch)[None, :, None, None]
    i2 = (2 * np.arange(nq)[:, None] + branch)[:, None, :, None]
    i3 = (2 * q3[:, None] + branch)[:, None, None, :]
    index1.append(np.broadcast_to(i1, shape).ravel())
    index2.append(np.broadcast_to(i2, shape).ravel())
    index3.append(np.broadcast_to(i3, shape).ravel())
vertex_sq = np.array(vertex_sq)
process_rate = np.concatenate(process_rate)
members = [(np.concatenate(index1), 1), (np.concatenate(index2), 1),
           (np.concatenate(index3), -1)]
size = 2 * nq
L = np.zeros(size * size)
for (i, si), (j, sj) in itertools.product(members, repeat=2):
    L += np.bincount(i * size + j, weights=0.5 * si * sj * process_rate,
                     minlength=size * size)
L = L.reshape(size, size)[1:, 1:]      # drop the uniform translation


# cubic vertex against the real-space cubic energy, by polarisation
def mode_field(q, s, conjugate=False):
    wave = np.exp(2j * np.pi / N * (cells @ cells[q])).reshape(N, N, N)
    amp = np.sqrt(hbar / (2 * w[q, s]))
    field = np.array([amp * e[q, 0, s] / np.sqrt(mass_A) * wave,
                      amp * e[q, 1, s] / np.sqrt(mass_B) * wave])
    return field.conj() if conjugate else field


def cubic_energy(u):
    return G / 6 * sum(np.sum((u[0] - np.roll(u[1], tuple(d), (0, 1, 2))) ** 3)
                       for d in shifts)


qa, qb = int(flat_index([1, 2, 0])), int(flat_index([3, 1, 5]))
qc = int(flat_index(cells[qa] + cells[qb]))
ua, ub, uc = mode_field(qa, 0), mode_field(qb, 0), mode_field(qc, 1, True)
mixed = (cubic_energy(ua + ub + uc) - cubic_energy(ua + ub)
         - cubic_energy(ua + uc) - cubic_energy(ub + uc)
         + cubic_energy(ua) + cubic_energy(ub) + cubic_energy(uc))
assert abs(abs(mixed / nq) ** 2 / vertex_sq[qa, qb, 0, 0, 1] - 1) < 1e-8

# flat mode arrays without the uniform translation
omega = w.ravel()[1:]
v = vel.reshape(-1, 3)[1:]
weight = (abs(e.transpose(0, 2, 1).reshape(-1, 2)) ** 2)[1:]
nb_all = nbar.ravel()[1:]
g = nb_all * (nb_all + 1)
root_g = np.sqrt(g)
minus = (2 * flat_index(-cells)[:, None] + branch).ravel()[1:] - 1
M = len(omega)

# elastic scattering by mass disorder
elastic = (np.pi / (2 * nq) * mass_variance * np.outer(omega, omega)
           * (weight @ weight.T) * gaussian(omega[:, None] - omega)
           * np.outer(root_g, root_g))
L = L + np.diag(elastic.sum(1)) - elastic

# real-space force matrix: spectrum, and shift caused by one altered mass
force = np.zeros((2 * nq, 2 * nq))
site_A = np.arange(nq)
for d in shifts:
    site_B = nq + flat_index(cells - d)
    force[site_A, site_A] += K
    force[site_B, site_B] += K
    force[site_A, site_B] -= K
    force[site_B, site_A] -= K
masses = np.repeat([mass_A, mass_B], nq)
spectrum = np.linalg.eigvalsh(force / np.sqrt(np.outer(masses, masses)))
assert np.allclose(spectrum[1:], np.sort(omega ** 2), rtol=1e-9)
eps = 1e-4
masses[0] *= 1 + eps
altered = np.linalg.eigvalsh(force / np.sqrt(np.outer(masses, masses)))
low = int(np.argmin(omega))
star = int(np.sum(abs(omega / omega[low] - 1) < 1e-8))
shift_formula = -eps * omega[low] ** 2 * star * weight[low, 0] / nq
shift_found = altered[1] - spectrum[1]
assert abs(shift_found / shift_formula - 1) < 1e-2
assert np.all(abs(altered[2:star + 1] - spectrum[2:star + 1])
              < 1e-3 * abs(shift_found))

# symmetrised matrix, its parity, and the energy vector
S = L / np.outer(root_g, root_g)
S = 0.5 * (S + S.T)                    # removes rounding only
parity_defect = abs(S - S[np.ix_(minus, minus)]).max() / abs(S).max()
assert parity_defect < 1e-10
assert np.allclose(v[minus], -v, atol=1e-6)
volume = nq * cell_volume
C = np.sum(g * (hbar * omega) ** 2) / (volume * kB * T ** 2)
theta0 = root_g * omega
theta0 /= np.linalg.norm(theta0)
leak = theta0 @ S @ theta0             # caused by the finite broadening
mean_rate = np.mean(np.diag(S))
assert 0 < leak < 0.05 * mean_rate
Q = np.eye(M) - np.outer(theta0, theta0)
S_cons = Q @ S @ Q
rates, theta = np.linalg.eigh(0.5 * (S_cons + S_cons.T))
assert abs(rates[0]) < 1e-9 * rates[-1] and rates[1] > 1e-6 * rates[-1]
assert abs(abs(theta[:, 0] @ theta0) - 1) < 1e-8

# relaxon sum, excluding the energy null vector
rates, theta = rates[1:], theta[:, 1:]
tau = 1 / rates
parity = np.sum(theta * theta[minus], axis=0)
assert np.all(abs(abs(parity) - 1) < 1e-6)
odd, even = parity < 0, parity > 0
V = (theta0[:, None] * v).T @ theta
speed = np.linalg.norm(V, axis=0)
kappa = C * (V * tau) @ V.T
kappa_xx = kappa[0, 0]
assert speed[even].max() < 1e-3 * speed[odd].max() * 1e-2
assert np.allclose(kappa, kappa_xx * np.eye(3), atol=1e-7 * kappa_xx)
mean_square_v = np.sum(theta0 ** 2 * np.sum(v ** 2, axis=1))
assert abs(np.sum(speed[odd] ** 2) / mean_square_v - 1) < 1e-8

# direct solution for unsymmetrised populations, no projection, no eigenvectors
R = L / g[None, :]
source = -g * hbar * omega * v[:, 0] / (kB * T ** 2)
delta_n = np.linalg.solve(R, source)
kappa_direct = -np.sum(hbar * omega * v[:, 0] * delta_n) / volume
assert abs(kappa_direct / kappa_xx - 1) < 1e-7

# number of active relaxons against the character count for vector triplets
copies = 0.0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        op = np.diag(signs) @ np.eye(3)[list(perm)]
        on_grid = np.rint(prim @ op @ np.linalg.inv(prim)).astype(int)
        fixed = np.sum(np.all((cells @ on_grid.T - cells) % N == 0, axis=1))
        copies += np.trace(op) * (2 * fixed - 1) / 48
active = int(np.sum(speed > 1e-2))
assert active == 3 * int(round(copies)) and abs(copies - round(copies)) < 1e-9

# control: artificial extra damping that differs between q and -q
drive = theta0 * v[:, 0]
broken = S + np.diag(np.diag(S) * (v[:, 0] > 1e-6))
full_b = C * drive @ np.linalg.solve(broken, drive)
even_part = 0.5 * (broken + broken[np.ix_(minus, minus)])
odd_only_b = C * drive @ np.linalg.solve(even_part, drive)
rate_b, theta_b = np.linalg.eigh(broken)
share_b = C * (drive @ theta_b) ** 2 / rate_b / full_b
even_weight_b = share_b @ (0.5 * (1 + np.sum(theta_b * theta_b[minus], axis=0)))
assert full_b / odd_only_b - 1 > 0.02 and even_weight_b > 0.01
share = C * speed ** 2 * tau / 3 / kappa_xx
even_weight = share @ (0.5 * (1 + parity))
assert abs(even_weight) < 1e-8

kappa_smrta = C * np.sum(drive ** 2 / np.diag(S))
order = np.argsort(share)[::-1]
top = order[:3]
assert np.ptp(tau[top]) < 1e-6 * tau[top[0]]
n90 = int(np.searchsorted(np.cumsum(share[order]), 0.9) + 1)
act = speed > 1e-2

print(f"lattice constant                      {lattice*1e9:.2f} nm")
print(f"masses A, B                           {mass_A/sc.atomic_mass:.0f}, "
      f"{mass_B/sc.atomic_mass:.0f} u")
print(f"harmonic spring K                     {K:.1f} N/m")
print(f"cubic spring G                        {G:.2e} N/m^2")
print(f"relative mass variance                {mass_variance:.1e}")
print(f"Gaussian width sigma                  {sigma:.2e} rad/s")
print(f"temperature                           {T:.0f} K")
print(f"wavevectors, modes kept               {nq}, {M}")
print(f"lowest, highest frequency             {omega.min():.3e}, "
      f"{omega.max():.3e} rad/s")
print(f"heat capacity C                       {C:.4e} J/(m^3 K)")
print(f"rms velocity, energy weighted         {mean_square_v**0.5:.1f} m/s")
print(f"mean diagonal collision rate          {mean_rate:.3e} 1/s")
print(f"energy leak rate before projection    {leak:.3e} 1/s")
print(f"relative parity defect of matrix      {parity_defect:.1e}")
print(f"odd relaxons                          {odd.sum()}")
print(f"even relaxons, without null vector    {even.sum()}")
print(f"largest |V|, odd relaxons             {speed[odd].max():.2f} m/s")
print(f"largest |V|, even relaxons            {speed[even].max():.1e} m/s")
print(f"active relaxons (|V| > 0.01 m/s)      {active}")
print(f"vector triplets from characters       {copies:.0f}")
print(f"smallest |V| among active relaxons    {speed[act].min():.3f} m/s")
print(f"shortest, longest active tau          {tau[act].min()*1e12:.3f}, "
      f"{tau[act].max()*1e12:.3f} ps")
print(f"shortest, longest 1/diagonal rate     {1e12/np.diag(S).max():.3f}, "
      f"{1e12/np.diag(S).min():.3f} ps")
print(f"leading triplet: tau                  {tau[top[0]]*1e12:.3f} ps")
print(f"leading triplet: |V| of each member   {speed[top[0]]:.2f} m/s")
print(f"leading triplet: |V| tau              "
      f"{speed[top[0]]*tau[top[0]]*1e9:.3f} nm")
print(f"leading triplet: share of kappa       {100*share[top].sum():.2f} %")
print(f"relaxons needed for 90 % of kappa     {n90}")
print(f"kappa, relaxon sum                    {kappa_xx:.5f} W/(m K)")
print(f"kappa, direct population solution     {kappa_direct:.5f} W/(m K)")
print(f"kappa, single-mode relaxation time    {kappa_smrta:.5f} W/(m K)")
print(f"control: kappa, full matrix           {full_b:.5f} W/(m K)")
print(f"control: kappa, odd block only        {odd_only_b:.5f} W/(m K)")
print(f"control: even weight in kappa         {100*even_weight_b:.2f} %")
print("all good")
```

Output:

```
lattice constant                      0.50 nm
masses A, B                           40, 30 u
harmonic spring K                     20.0 N/m
cubic spring G                        4.00e+11 N/m^2
relative mass variance                1.0e-03
Gaussian width sigma                  2.00e+12 rad/s
temperature                           300 K
wavevectors, modes kept               343, 685
lowest, highest frequency             1.004e+13, 5.301e+13 rad/s
heat capacity C                       8.1893e+05 J/(m^3 K)
rms velocity, energy weighted         1722.2 m/s
mean diagonal collision rate          2.026e+11 1/s
energy leak rate before projection    2.238e+08 1/s
relative parity defect of matrix      1.3e-15
odd relaxons                          342
even relaxons, without null vector    342
largest |V|, odd relaxons             496.73 m/s
largest |V|, even relaxons            5.6e-09 m/s
active relaxons (|V| > 0.01 m/s)      180
vector triplets from characters       60
smallest |V| among active relaxons    4.791 m/s
shortest, longest active tau          1.179, 52.093 ps
shortest, longest 1/diagonal rate     1.193, 50.805 ps
leading triplet: tau                  15.206 ps
leading triplet: |V| of each member   496.73 m/s
leading triplet: |V| tau              7.553 nm
leading triplet: share of kappa       26.41 %
relaxons needed for 90 % of kappa     19
kappa, relaxon sum                    11.63321 W/(m K)
kappa, direct population solution     11.63321 W/(m K)
kappa, single-mode relaxation time    9.31420 W/(m K)
control: kappa, full matrix           8.98603 W/(m K)
control: kappa, odd block only        7.11620 W/(m K)
control: even weight in kappa         64.65 %
all good
```
